# Gamma–L Subband Crossing in a Hard-Wall (111) GaAs Film

## Problem

A GaAs film of width \(W\) has its surfaces normal to [111]. The potential is flat inside the film and infinite outside. Energies are measured from the bulk Gamma conduction-band minimum, and \(m_0\) is the free-electron mass.

The Gamma band obeys

\[
E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad m=0.067\,m_0,\quad \alpha=0.61\ \text{eV}^{-1}.
\]

The L minima lie \(D=0.29\) eV higher. They are parabolic, with longitudinal mass \(m_l=1.9\,m_0\). Mixing between the valleys is neglected.

1. Find the lowest Gamma level, and justify the use of \(k=\pi/W\) in a nonparabolic band.
2. Decide which L valley gives the lowest L level, and find that level. Take the rough transverse mass \(m_t=0.075\,m_0\) where it is needed.
3. Find the width, of a few nanometres, at which the two levels cross, and state which valley is lowest on each side.
4. Find how the crossing width responds to a change in \(D\), and compare the in-plane masses of the two subbands.
5. Assess the result for a thin GaAs transistor channel with an aluminium-oxide gate insulator.

## Solution

### 1. The Gamma level

The dispersion relation alone does not say what happens at a wall. A two-band envelope model with this dispersion lets a boundary condition be stated explicitly. Let \(f(z)\) be the conduction component, \(u(z)\) the second component and \(P\) their coupling. At zero in-plane wave vector,

\[
Ef=-P\frac{du}{dz},\qquad
\left(E+\frac1\alpha\right)u=P\frac{df}{dz}.
\]

The second equation gives \(u=P f'/(E+1/\alpha)\). Inserting this in the first and multiplying by \(E+1/\alpha\) gives

\[
E\left(E+\frac1\alpha\right)f=-P^2f''.
\]

Multiplication by \(\alpha\), with \(P\) fixed by \(\alpha P^2=\hbar^2/(2m)\), leads to

\[
E(1+\alpha E)f=-\frac{\hbar^2}{2m}f''.
\]

A plane wave \(f\propto e^{ikz}\) reproduces the required bulk dispersion. The hard wall is defined by \(f=0\) at \(z=0\) and \(z=W\), while \(u\) is left free there. This is a choice that defines the idealized wall: a condition fixing a nonzero ratio \(f/u\) would give a different level. The solutions are \(f=\sin(n\pi z/W)\), and the lowest conduction level has \(n=1\), so \(k=\pi/W\). Define

\[
a=\frac{\pi^2\hbar^2}{2m},\qquad g=\frac{a}{W^2}.
\]

The level then satisfies \(\alpha E^2+E-g=0\). Its positive root is

\[
E_\Gamma=\frac{\sqrt{1+4\alpha g}-1}{2\alpha}.
\]

The negative root belongs to the second band. For \(\alpha g\ll1\), expansion of the square root gives \(E_\Gamma\simeq g-\alpha g^2\): nonparabolicity lowers the level below its parabolic value \(g\). For \(\alpha g\gg1\) the level grows as \(\sqrt{g/\alpha}\), that is, as \(1/W\) instead of \(1/W^2\).

### 2. The lowest L level

For a valley whose long axis is the unit vector \(\mathbf s\), the inverse-mass tensor is

\[
\mathsf w=\frac1{m_t}\mathsf I+\left(\frac1{m_l}-\frac1{m_t}\right)\mathbf s\,\mathbf s^{T}.
\]

With \(\mathbf n\) the film normal and \(\cos\theta=\mathbf n\cdot\mathbf s\), the quantization mass \(m_z\) follows from

\[
\frac1{m_z}=\mathbf n^T\mathsf w\,\mathbf n=\frac{\cos^2\theta}{m_l}+\frac{\sin^2\theta}{m_t}.
\]

One L valley has its axis along the normal, so \(m_z=m_l\). The other three have \(\cos^2\theta=1/9\), and for them

\[
\frac{m_0}{m_z}=\frac{1/9}{1.9}+\frac{8/9}{0.075}=11.91,
\qquad m_z=0.084\,m_0.
\]

These oblique valleys also have a term that couples \(k_z\) to the in-plane component \(k_x\) along the tilt. It must be checked that this term does not lower the subband minimum. Completing the square gives

\[
w_{zz}k_z^2+2w_{xz}k_xk_z+w_{xx}k_x^2
=w_{zz}\left(k_z+\frac{w_{xz}}{w_{zz}}k_x\right)^2
+\left(w_{xx}-\frac{w_{xz}^2}{w_{zz}}\right)k_x^2 .
\]

In the film \(k_z=-i\,d/dz\). Writing the envelope as \(e^{-i(w_{xz}/w_{zz})k_xz}\phi(z)\) removes the shift of \(k_z\), and \(\phi\) still vanishes at both walls. The remaining coefficient of \(k_x^2\) is positive because \(\mathsf w\) is positive definite. The other in-plane direction is perpendicular to both \(\mathbf n\) and \(\mathbf s\), and contributes a separate positive term. The minimum is therefore at zero in-plane wave vector, measured from the valley centre, and its confinement energy is \(\pi^2\hbar^2/(2m_zW^2)\).

The heaviest quantization mass gives the lowest level. It belongs to the normal valley:

\[
E_L=D+\frac b{W^2},\qquad b=\frac{\pi^2\hbar^2}{2m_l}.
\]

### 3. The crossing

Put \(x=1/W^2\). At a crossing the Gamma energy equals \(D+bx\), so the Gamma equation becomes

\[
(D+bx)\bigl[1+\alpha(D+bx)\bigr]=ax.
\]

Expanding the left side,

\[
D+bx+\alpha D^2+2\alpha Dbx+\alpha b^2x^2=ax.
\]

Collecting powers of \(x\) gives

\[
Q(x)\equiv\alpha b^2x^2-Bx+c=0,
\]

\[
B=a-b(1+2\alpha D),\qquad c=D(1+\alpha D).
\]

No false root has entered: \(D+bx\) is positive, and \(E(1+\alpha E)\) increases with \(E\) for positive \(E\). The two roots are

\[
x_\pm=\frac{B\pm\sqrt{B^2-4\alpha b^2c}}{2\alpha b^2}.
\]

Their product is \(c/(\alpha b^2)\), which is positive. Two distinct positive roots therefore require \(B>2b\sqrt{\alpha c}\). The smaller \(x\) is the larger width. Using the product of the roots,

\[
x_-=\frac{c}{\alpha b^2x_+}=\frac{2c}{B+\sqrt{B^2-4\alpha b^2c}},
\]

and hence

\[
\boxed{W_c^2=\frac{B+\sqrt{B^2-4\alpha b^2c}}{2c}}.
\]

The sign of \(Q\) gives the order of the levels, because \(Q=E_L(1+\alpha E_L)-E_\Gamma(1+\alpha E_\Gamma)\). For \(x<x_-\), that is \(W>W_c\), \(Q\) is positive and Gamma is lowest. Between the roots \(Q\) is negative and L is lowest.

**Numbers.** With \(\hbar^2/(2m_0)=0.038100\) eV nm²,

\[
a=\frac{\pi^2(0.038100)}{0.067}=5.6124\ \text{eV nm}^2,
\qquad
b=\frac{\pi^2(0.038100)}{1.9}=0.1979\ \text{eV nm}^2.
\]

The product \(\alpha D\) is 0.1769, so

\[
c=0.29(1.1769)=0.3413\ \text{eV},
\]

\[
B=5.6124-0.1979(1.3538)=5.3445\ \text{eV nm}^2.
\]

The existence bound \(2b\sqrt{\alpha c}\) is 0.181 eV nm², far below \(B\). The discriminant is 28.531 eV² nm⁴, with square root 5.3414 eV nm². Therefore

\[
W_c=\sqrt{\frac{5.3445+5.3414}{2(0.3413)}}\ \text{nm}=3.957\ \text{nm},
\]

or 39.6 Å. As a test, the two-band Gamma equations and the L equation were put on a grid with the same parameters and diagonalized. Their lowest levels cross at 3.9566 nm, in agreement with the closed formula to the digits printed.

At the crossing \(g=0.3585\) eV, and both levels lie at 0.3026 eV. For L this is 0.290 eV of valley separation plus 12.6 meV of confinement. At 4 nm Gamma is still the lower level, at 0.2970 eV against 0.3024 eV.

The other root is \(W=0.067\) nm. It exists because the nonparabolic Gamma level eventually grows only as \(1/W\), while the L level grows as \(1/W^2\). This width is smaller than the spacing of atomic layers, where an envelope model has no meaning, so the root is rejected.

Two limits show what each ingredient contributes. For \(\alpha\to0\), the crossing equation is \(D+bx=ax\), and

\[
W_c=\sqrt{\frac{a-b}{D}}=4.32\ \text{nm}.
\]

For \(m_l\to\infty\), \(b\) vanishes and

\[
W_c=\sqrt{\frac ac}=4.06\ \text{nm}.
\]

Nonparabolicity lowers the Gamma level, so a thinner film is needed to raise it to L. Confinement in L raises the target and acts in the same direction, but less strongly.

### 4. Sensitivity and in-plane masses

Differentiating \(E_\Gamma(1+\alpha E_\Gamma)=a/W^2\) with respect to \(W\) gives

\[
(1+2\alpha E_\Gamma)\frac{dE_\Gamma}{dW}=-\frac{2a}{W^3}.
\]

At the crossing, therefore,

\[
\frac{dE_\Gamma}{dW}=-\frac{2a}{W_c^3(1+2\alpha E_\Gamma)}=-0.1324\ \text{eV/nm},
\qquad
\frac{dE_L}{dW}=-\frac{2b}{W_c^3}=-0.0064\ \text{eV/nm}.
\]

If \(D\) changes by \(dD\) with the masses and \(\alpha\) held fixed, equality of the levels requires

\[
\frac{dE_\Gamma}{dW}\,dW_c=dD+\frac{dE_L}{dW}\,dW_c .
\]

Solving for the response,

\[
\frac{dW_c}{dD}=\frac1{dE_\Gamma/dW-dE_L/dW}=-7.94\ \text{nm/eV}.
\]

A separation larger by 10 meV moves the crossing to a film thinner by about 0.08 nm. The real Gamma band is also not quite isotropic, so the nonparabolicity that applies along [111] may differ from the single value used; raising \(\alpha\) to 0.87 eV\(^{-1}\) with the other inputs fixed moves the crossing to 3.82 nm. Even the first decimal of \(W_c\) thus depends on the stated inputs, and the later ones belong to them and not to the material.

For motion in the plane with wave vector \(q\), the isotropic Gamma dispersion gives

\[
E(1+\alpha E)=g+\frac{\hbar^2q^2}{2m}.
\]

Differentiation with respect to \(q^2\) gives \((1+2\alpha E)\,dE/d(q^2)=\hbar^2/(2m)\). The mass at the subband bottom is therefore

\[
m_\parallel=m(1+2\alpha E_\Gamma)=0.092\,m_0.
\]

The normal L valley has its heavy axis across the film. Its in-plane mass is the transverse one, roughly \(0.075\,m_0\). The heavy mass that keeps the L level low does not appear in the plane.

At the crossing, where the two subband bottoms coincide, the masses also fix how electrons divide between them. Away from it the level difference matters too. For a dilute gas at temperature \(T\), the Gamma mass that counts is a Boltzmann average. Since \(q\,dq=(m/\hbar^2)(1+2\alpha E)\,dE\), and the mean energy above the subband bottom with weight \(e^{-\varepsilon/k_BT}\) is \(k_BT\),

\[
m_T=m\int_0^\infty\bigl[1+2\alpha(E_\Gamma+\varepsilon)\bigr]e^{-\varepsilon/k_BT}\frac{d\varepsilon}{k_BT}
=m\bigl[1+2\alpha(E_\Gamma+k_BT)\bigr].
\]

At 300 K this is \(0.094\,m_0\). Each subband comes from one valley with two spins, so at the crossing the L share is

\[
\frac{m_t}{m_t+m_T}=\frac{0.075}{0.075+0.094}=0.44 .
\]

This counts the two crossing subbands alone. The second L subband lies only \(3b/W_c^2\simeq38\) meV higher, so at 300 K it also holds electrons; with the higher L subbands counted, the total L share is about 0.50. The result is a statement about occupation; the mobility also depends on scattering, which has not been calculated.

### 5. Reading the result for a real channel

The given band parameters are typical for GaAs, but infinite walls are not typical of a gate insulator. Take rough values for aluminium oxide on both sides: a barrier edge \(V=3\) eV above the Gamma minimum and a barrier mass \(m_b=0.3\,m_0\). The even ground state is \(\cos kz\) inside, with \(z\) now measured from the film centre, and decays as \(e^{-\kappa|z|}\) outside. Continuity of \(f\) and of \(f'\) divided by the mass gives

\[
k\tan\frac{kW}{2}=\frac{m_w}{m_b}\,\kappa,\qquad
\kappa=\frac{\sqrt{2m_b(V-E)}}{\hbar}.
\]

Here \(m_w=m(1+\alpha E)\) for Gamma, because \(u\) is proportional to \(f'/(1+\alpha E)\), and \(m_w=m_l\) for L. A large right side forces \(kW\) towards \(\pi\), the hard-wall value. The heavy L mass keeps that valley near this limit, while the light Gamma mass does not. At the fixed width of 3.957 nm, the Gamma level falls from 0.303 to 0.165 eV, and L falls by less than 1 meV. The crossing moves to about 2.4 nm. The hard-wall value of 3.96 nm is therefore a property of the idealized film and should not be used as a design thickness for this oxide-clad channel. The figure of 2.4 nm is itself an estimate, since it rests on rough barrier data and an envelope model in a very thin film. It runs from 2.6 to 2.0 nm as \(m_b\) goes from 0.2 to 0.5 \(m_0\) at \(V=3\) eV, and from 2.2 to 2.5 nm as \(V\) goes from 2.5 to 3.5 eV at \(m_b=0.3\,m_0\).

The other estimates below keep the hard walls and change one thing at a time.

- **Other valleys.** At \(W_c\) the oblique L level lies near 0.58 eV. The X level lies near 0.56 eV for a rough separation of 0.48 eV and rough masses of 1.3 and 0.23 \(m_0\). Both are parabolic estimates, well above the crossing.
- **Transverse field.** A uniform field of 0.3 MV/cm lowers Gamma by 0.7 meV and L by 10.6 meV, with the potential set to zero at the film centre. The first-order shifts vanish by symmetry. L responds more because its next level is only \(3b/W_c^2\simeq38\) meV higher. The crossing moves to 4.04 nm. The shift grows much faster than the field: a uniform 0.7 MV/cm puts the crossing at 4.43 nm and 1 MV/cm at about 5.2 nm.
- **Temperature and filling.** At 300 K, \(k_BT=25.9\) meV, and the levels lie within this energy of each other from 3.76 to 4.18 nm. If only the two crossing subbands are counted, a sheet density of \(5\times10^{12}\) cm⁻² at zero temperature would fill them to 71 meV above the crossing, with an L share of 0.44. But the second L subband starts only 38 meV above the crossing, so it fills as well: with all L subbands in the flat film, the Fermi level lies 61 meV above the crossing and the total L share is 0.52. Such a channel is not dilute, and its potential is not flat either: for a permittivity of 12.9 this charge carries a field of 0.7 MV/cm. Solving the Poisson equation with it bends the band by about 44 meV with two symmetric gates and 117 meV with one gate, moves the crossing to 3.94 and 4.04 nm, and gives an L share of 0.53 to 0.55.
- **Atomic steps.** For a rough lattice constant of 0.565 nm, one (111) bilayer is 0.326 nm thick. The linear slopes give a change of about 41 meV in the level difference per bilayer, so thickness cannot be tuned continuously through the crossing.
- **Valley mixing.** The normal L valley and Gamma both project onto zero in-plane wave vector, so an interface may couple them. For a matrix element \(M\) and level difference \(\delta\), the two-level splitting is \(\sqrt{\delta^2+4M^2}\). An assumed \(M=10\) meV turns the crossing into an anticrossing with a minimum splitting of 20 meV. The condition \(|\delta|<2M\) holds from 3.81 to 4.12 nm. The value of \(M\) is an illustration, not a calculated property of the oxide interface.

Strain and band corrections beyond the single parameter \(\alpha\) have not been sized. Through the sensitivity found above, any relative shift of the two valleys by 10 meV changes the hard-wall crossing by about 0.08 nm. The remaining digits are in the numerical output.

## Computed values

```
Gamma mass 0.067, L longitudinal mass 1.9 (free-electron masses)
alpha 0.61 /eV, L-Gamma separation 0.29 eV
hbar^2/(2 m0) = 0.038100 eV nm^2
a = 5.61239 eV nm^2, b = 0.19791 eV nm^2
c = 0.341301 eV, B = 5.34446 eV nm^2
discriminant = 28.53062 eV^2 nm^4
existence bound 2b sqrt(alpha c) = 0.18061 eV nm^2
crossing width = 3.9566 nm = 39.57 angstrom
crossing width from diagonalization = 3.9566 nm
rejected second root = 0.0669 nm
g = a/W^2 at crossing = 0.35851 eV
crossing energy = 0.30264 eV = 302.64 meV
L confinement energy at crossing = 12.64 meV
at 4 nm: Gamma 0.29698 eV, L 0.30237 eV
slopes: Gamma -0.13235, L -0.00639 eV/nm
dW/dD = -7.939 nm/eV
crossing with parabolic Gamma = 4.3210 nm
crossing without L confinement = 4.0551 nm
rough L transverse mass 0.075
oblique L quantization mass = 0.0840
oblique L level at crossing width = 0.5761 eV
rough X: separation 0.48 eV, masses 1.3, 0.23
X quantization mass = 0.3170, level = 0.5558 eV
Gamma in-plane mass at subband bottom = 0.0917
Gamma thermal in-plane mass = 0.0939
temperature 300 K, kT = 25.85 meV
L share at crossing, dilute, two subbands = 0.444
|level gap| < kT for W = 3.764 to 4.176 nm
rough oxide barrier 3.0 eV, barrier mass 0.3
finite-barrier crossing: 2.374 nm at 0.3232 eV
finite-barrier Gamma at hard-wall width = 0.1650 eV
finite-barrier L at hard-wall width = 0.3022 eV
transverse field = 0.30 MV/cm
field shifts: Gamma -0.71, L -10.56 meV
crossing in this field = 4.0428 nm
sheet density = 5.0e+12 /cm2
Fermi energy above crossing, 0 K = 70.6 meV
L share at 0 K = 0.442
rough lattice constant 0.565 nm, bilayer = 0.3262 nm
crossing width in bilayers = 12.13
gap change per bilayer = 41.1 meV
assumed Gamma-L coupling = 10.0 meV
anticrossing splitting = 20.0 meV
|gap| < 2 x coupling for W = 3.805 to 4.124 nm
```
